# Why a Thick Substrate Dilutes an Electrocaloric Film's Temperature Change: test program

```python
"""Electrocaloric film on a thick substrate: dilution of the temperature change.
Result under test: after a fast field step the film is hotter by rise_hot;
after sharing heat with the substrate at fixed field the common rise is
rise_hot / (1 + r), r = (C_sub * d_sub) / (C_film * d_film).
C: heat capacity per volume, d: thickness, k: thermal conductivity,
p: magnitude of the pyroelectric coefficient, E: field, T0: start temperature.
All internal quantities are in SI units. Material values are rough inputs.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import epsilon_0, Stefan_Boltzmann

T0, E_max, p = 500.0, 5.0e7, 1.2e-3
C_film, C_sub = 3.0e6, 3.2e6
d_film, d_sub = 1.0e-6, 500.0e-6
k_film, k_sub = 1.5, 7.0
permittivity, P_start = 300 * epsilon_0, 0.20


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Derived formulas
r = C_sub * d_sub / (C_film * d_film)
strength = p * E_max / C_film
rise_hot = T0 * np.expm1(strength)
T_hot = T0 + rise_hot
rise_final = rise_hot / (1 + r)
T_shared = T0 + rise_final
rise_slow = T0 * np.expm1(strength / (1 + r))
heat_area = C_film * d_film * rise_hot
tau = d_sub**2 * C_sub / (np.pi**2 * k_sub)


# Film thermodynamics from a free energy, by finite differences
def free_energy(T, E):
    return (C_film * (T - T * np.log(T / T0)) + p * E * (T - T0)
            - P_start * E - permittivity * E**2 / 2)


def entropy(T, E, h=0.01):
    return -(free_energy(T + h, E) - free_energy(T - h, E)) / (2 * h)


def polarization(T, E, h=1.0e5):
    return -(free_energy(T, E + h) - free_energy(T, E - h)) / (2 * h)


T_isentropic = brentq(lambda T: entropy(T, E_max) - entropy(T0, 0.0),
                      T0, T0 + 50)
assert abs(T_isentropic - T_hot) < 1e-4 * rise_hot

# Heat leaving the film at fixed field, as the integral of T dS
T_path = np.linspace(T_shared, T_hot, 2001)
S_path = entropy(T_path, E_max)
heat_out = np.sum((T_path[1:] + T_path[:-1]) / 2 * np.diff(S_path))
assert abs(heat_out / (C_film * (T_hot - T_shared)) - 1) < 1e-4


# Heat conduction in the stack: finite volumes and diagonalization
def conduction(sub_thickness=d_sub, film_capacity=C_film, k_factor=1.0,
               growth=1.05, contact_resistance=0.0):
    n_film, n_sub = 40, 150
    weights = growth ** np.arange(n_sub)
    width = np.concatenate([np.full(n_film, d_film / n_film),
                            sub_thickness * weights / weights.sum()])
    is_film = np.arange(n_film + n_sub) < n_film
    capacity = width * np.where(is_film, film_capacity, C_sub)
    half_res = width / (2 * k_factor * np.where(is_film, k_film, k_sub))
    resistance = half_res[1:] + half_res[:-1]
    resistance[n_film - 1] += contact_resistance
    g = 1 / resistance
    diagonal = np.zeros(len(width))
    diagonal[:-1] += g
    diagonal[1:] += g
    matrix = np.diag(diagonal) - np.diag(g, 1) - np.diag(g, -1)
    root_c = np.sqrt(capacity)
    rates, modes = np.linalg.eigh(matrix / np.outer(root_c, root_c))
    start = np.where(is_film, T0 * np.expm1(p * E_max / film_capacity), 0.0)
    amplitudes = modes.T @ (root_c * start)

    def film_excess(t):
        profile = modes @ (np.exp(-rates * t) * amplitudes) / root_c
        return profile[:n_film].mean()
    return film_excess, rates


film_excess, rates = conduction()
final_numeric = film_excess(0.5)
assert abs(final_numeric / rise_final - 1) < 1e-3
assert abs(rates[1] * tau - 1) < 0.02


def spreading_law(t):
    return heat_area / np.sqrt(np.pi * k_sub * C_sub * t)


assert abs(film_excess(1e-4) / spreading_law(1e-4) - 1) < 0.02
assert abs(film_excess(1e-3) / spreading_law(1e-3) - 1) < 0.01
late_law = rise_final * (1 + 2 * np.exp(-0.03 / tau))
assert abs(film_excess(0.03) / late_law - 1) < 0.02

# Controls: what does and what does not set the final temperature
slow_conductor, _ = conduction(k_factor=1 / 3)
assert abs(slow_conductor(0.5) / final_numeric - 1) < 1e-3
assert slow_conductor(1e-3) > 1.5 * film_excess(1e-3)
double_capacity, _ = conduction(film_capacity=2 * C_film)
hot_ratio = double_capacity(0.0) / film_excess(0.0)
final_ratio = double_capacity(0.5) / final_numeric
assert abs(hot_ratio - 0.5) < 0.01 and abs(final_ratio - 1) < 0.01
d_half = C_film * d_film / C_sub
thin_stack, _ = conduction(sub_thickness=d_half, growth=1.0)
assert abs(thin_stack(1e-4) / rise_hot - 0.5) < 1e-3

# Slow field: many small adiabatic steps, heat shared after each
steps, T_common = 2000, T0
for _ in range(steps):
    T_film = T_common * np.exp(strength / steps)
    T_common = (T_film + r * T_common) / (1 + r)
assert abs((T_common - T0) / rise_slow - 1) < 1e-4

# Full cycle: field on, share heat, field off, share heat
T_cold = T_shared * np.exp(-strength)
T_end = (T_cold + r * T_shared) / (1 + r)
n = 10001
E_up = np.linspace(0, E_max, n)
E_down = E_up[::-1]
E_cycle = np.concatenate([E_up, np.full(n, E_max), E_down, np.zeros(n)])
T_cycle = np.concatenate([
    T0 * np.exp(p * E_up / C_film), np.linspace(T_hot, T_shared, n),
    T_shared * np.exp(-p * (E_max - E_down) / C_film),
    np.linspace(T_cold, T_end, n)])
P_cycle = polarization(T_cycle, E_cycle)
work_area = d_film * np.sum((E_cycle[1:] + E_cycle[:-1]) / 2
                            * np.diff(P_cycle))
stored_area = (C_film * d_film + C_sub * d_sub) * (T_end - T0)
assert abs(work_area / stored_area - 1) < 1e-3

# Sizes of neglected effects (rough inputs)
electrode_thickness, C_electrode = 0.2e-6, 2.9e6
rise_with_electrodes = heat_area / (C_film * d_film
                                    + C_electrode * electrode_thickness)
contact_conductance = 1.0e8
with_contact, _ = conduction(contact_resistance=1 / contact_conductance)


def time_to_tenth(excess):
    return brentq(lambda t: excess(t) - rise_hot / 10, 1e-8, 1e-3)


t_tenth, t_tenth_contact = map(time_to_tenth, (film_excess, with_contact))
convection = 10.0
loss_coefficient = 2 * (4 * Stefan_Boltzmann * T0**3 + convection)
loss_time = (C_film * d_film + C_sub * d_sub) / loss_coefficient
wait = 5 * tau
leak_current = 0.1
leak_power = leak_current * E_max * d_film
hysteresis_loss = 0.5e6
breakdown_field = 1.0e8

# Pyroelectric coefficient falling with temperature: p * (1 - slope*(T-T0))
slope = 0.02
T_hot_var = brentq(lambda T: C_film * np.log(T / T0)
                   - p * (1 - slope * (T - T0)) * E_max, T0, T0 + 50)


def balance(T):
    given = (C_film * (T_hot_var - T)
             + p * slope * E_max * (T_hot_var**2 - T**2) / 2)
    return given - C_film * r * (T - T0)


rise_final_var = brentq(balance, T0, T_hot_var, xtol=1e-10) - T0

print("INPUTS (rough, rounded)")
show("Start temperature", T0, "K")
show("Field", E_max / 1e8, "MV/cm")
show("Pyroelectric coefficient p", p * 100, "uC/(cm2 K)")
show("Heat capacity, film", C_film / 1e6, "J/(cm3 K)")
show("Heat capacity, substrate", C_sub / 1e6, "J/(cm3 K)")
show("Thickness, film", d_film * 1e6, "um")
show("Thickness, substrate", d_sub * 1e6, "um")
show("Conductivity, film", k_film, "W/(m K)")
show("Conductivity, substrate", k_sub, "W/(m K)")
print("RESULTS")
show("p E / C_film", strength)
show("Adiabatic film rise", rise_hot, "K")
show("Heat released per area", heat_area, "J/m2")
show("Heat capacity ratio r", r)
show("Final rise, formula", rise_final * 1e3, "mK")
show("Final rise, conduction model", final_numeric * 1e3, "mK")
show("Surviving fraction", 100 / (1 + r), "%")
show("Surviving fraction, equal C", 100 / (1 + d_sub / d_film), "%")
show("Rise for slow field", rise_slow * 1e3, "mK")
show("Substrate thickness that keeps half", d_half * 1e6, "um")
show("Doubled C_film: adiabatic rise times", hot_ratio)
show("Doubled C_film: final rise times", final_ratio)
for t, name in ((1e-6, "1 us"), (1e-5, "10 us"), (1e-4, "100 us"),
                (1e-3, "1 ms"), (1e-2, "10 ms"), (1e-1, "100 ms")):
    show(f"Film excess after {name}", film_excess(t), "K")
show("Spreading law at 1 ms", spreading_law(1e-3), "K")
show("Substrate equilibration time tau", tau * 1e3, "ms")
show("Film cooling on fast field removal", T_shared - T_cold, "K")
show("Warming left after full cycle", (T_end - T0) * 1e3, "mK")
show("Net electrical work per cycle", work_area, "J/m2")
print("NEGLECTED EFFECTS (rough inputs)")
show("Rise if film and 0.2 um of electrodes share heat before substrate", rise_with_electrodes, "K", 3)
show("Time to 10% of rise, ideal contact", t_tenth * 1e6, "us", 3)
show("Same, contact 1e8 W/(m2 K)", t_tenth_contact * 1e6, "us", 3)
show("Heat-loss time to surroundings", loss_time, "s", 3)
show("Waiting time 5 tau", wait * 1e3, "ms", 3)
show("Share lost in 5 tau to surroundings at start temperature",
     -100 * np.expm1(-wait / loss_time), "%", 2)
show("Leakage current density", leak_current * 100, "uA/cm2", 2)
show("Leakage heat in 5 tau / released heat",
     100 * leak_power * wait / heat_area, "%", 2)
show("Time for leakage to match released heat",
     heat_area / leak_power, "s", 2)
show("Hysteresis loss per cycle", hysteresis_loss / 1e6, "J/cm3", 2)
show("Film heating by that loss", hysteresis_loss / C_film, "K", 2)
show("Fall of p with temperature", slope * 100, "%/K", 2)
show("Adiabatic rise with falling p", T_hot_var - T0, "K", 3)
show("Final rise with falling p", rise_final_var * 1e3, "mK", 3)
show("Voltage across film", E_max * d_film, "V", 3)
show("Field / rough breakdown field", E_max / breakdown_field, "", 2)
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough, rounded)
Start temperature: 500 K
Field: 0.5 MV/cm
Pyroelectric coefficient p: 0.12 uC/(cm2 K)
Heat capacity, film: 3 J/(cm3 K)
Heat capacity, substrate: 3.2 J/(cm3 K)
Thickness, film: 1 um
Thickness, substrate: 500 um
Conductivity, film: 1.5 W/(m K)
Conductivity, substrate: 7 W/(m K)
RESULTS
p E / C_film: 0.02
Adiabatic film rise: 10.1 K
Heat released per area: 30.3 J/m2
Heat capacity ratio r: 533.3
Final rise, formula: 18.9 mK
Final rise, conduction model: 18.9 mK
Surviving fraction: 0.1871 %
Surviving fraction, equal C: 0.1996 %
Rise for slow field: 18.72 mK
Substrate thickness that keeps half: 0.9375 um
Doubled C_film: adiabatic rise times: 0.4975
Doubled C_film: final rise times: 0.9931
Film excess after 1 us: 4.7 K
Film excess after 10 us: 1.201 K
Film excess after 100 us: 0.363 K
Film excess after 1 ms: 0.1143 K
Film excess after 10 ms: 0.03613 K
Film excess after 100 ms: 0.01891 K
Spreading law at 1 ms: 0.1142 K
Substrate equilibration time tau: 11.58 ms
Film cooling on fast field removal: 9.901 K
Warming left after full cycle: 0.3736 mK
Net electrical work per cycle: 0.5989 J/m2
NEGLECTED EFFECTS (rough inputs)
Rise if film and 0.2 um of electrodes share heat before substrate: 8.46 K
Time to 10% of rise, ideal contact: 13.7 us
Same, contact 1e8 W/(m2 K): 13.8 us
Heat-loss time to surroundings: 20.9 s
Waiting time 5 tau: 57.9 ms
Share lost in 5 tau to surroundings at start temperature: 0.28 %
Leakage current density: 10 uA/cm2
Leakage heat in 5 tau / released heat: 0.96 %
Time for leakage to match released heat: 6.1 s
Hysteresis loss per cycle: 0.5 J/cm3
Film heating by that loss: 0.17 K
Fall of p with temperature: 2 %/K
Adiabatic rise with falling p: 8.39 K
Final rise with falling p: 18.9 mK
Voltage across film: 50 V
Field / rough breakdown field: 0.5
finished without a failed check
```
